\section*{Debye--H\"uckel correction to defect mass action in reduced TiO$_{2-x}$}

\subsection*{1. Model and conventions}

Oxygen leaves the crystal and doubly charged vacancies and electrons remain:
\begin{equation}
\mathrm{O_O^{\times}} \rightleftharpoons \mathrm{V_O^{\bullet\bullet}} + 2\,\mathrm{e}' + \tfrac12\,\mathrm{O_2(g)} .
\end{equation}
Notation: $v=[\mathrm{V_O^{\bullet\bullet}}]$ and $n=[\mathrm{e}']$ are number densities, $p$ is the partial pressure of O$_2$, and $z_V=+2$, $z_e=-1$ are the effective charges in units of $e>0$.

Premises:
\begin{itemize}
\item The gas is ideal, and the activity of regular oxygen sites is 1.
\item Vacancies and electrons are mobile point charges with Boltzmann statistics.
\item The medium is isotropic with static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$.
\item The model contains no other charged species, so neutrality reads $n=2v$.
\end{itemize}
A single charged species cannot be neutral at nonzero density. Two species are therefore the minimum, and neutrality leaves one unknown, $n$.

Define the Bjerrum length and the inverse screening length (SI units):
\begin{equation}
l_B=\frac{e^2}{4\pi\varepsilon kT},\qquad
\kappa^2=4\pi l_B\sum_i z_i^2c_i=4\pi l_B(4v+n)=12\pi l_B n .
\end{equation}
The dimensionless coupling is $u=\kappa l_B$.

\subsection*{2. Activity coefficients}

Place a charge $z_ie$ at the origin. Away from it the linearized Poisson--Boltzmann equation is $\nabla^2\phi=\kappa^2\phi$, and the decaying solution with the correct point charge is
\begin{equation}
\phi(r)=\frac{z_ie}{4\pi\varepsilon}\,\frac{e^{-\kappa r}}{r}.
\end{equation}
Subtract the bare Coulomb potential. The rest is due to the screening cloud, and at the origin it equals
\begin{equation}
\phi_{\rm cloud}(0)=\frac{z_ie}{4\pi\varepsilon}\lim_{r\to0}\frac{e^{-\kappa r}-1}{r}=-\frac{z_ie\,\kappa}{4\pi\varepsilon}.
\end{equation}
Charge the particle from 0 to $z_ie$ through a factor $\lambda$, with $\kappa$ fixed by all the other particles. The work is the excess chemical potential:
\begin{equation}
kT\ln\gamma_i=-\frac{z_i^2e^2\kappa}{4\pi\varepsilon}\int_0^1\lambda\,d\lambda
\quad\Rightarrow\quad
\ln\gamma_i=-\frac{z_i^2u}{2}.
\end{equation}

Linearization requires a small ratio of interaction energy to $kT$. At $r=1/\kappa$ this ratio is $|z_iz_j|\,u/\mathrm{e}$, with $\mathrm{e}$ the base of natural logarithms. The vacancy pair has the largest charge product, so the condition there is
\begin{equation}
\frac{4u}{\mathrm{e}}\ll1 .
\end{equation}

\subsection*{3. Corrected mass action}

Mass action holds for activities:
\begin{equation}
(\gamma_Vv)(\gamma_en)^2p^{1/2}=K_{\rm red}.
\end{equation}
The activity coefficients combine to
\begin{equation}
\ln\gamma_V+2\ln\gamma_e=-\frac{u}{2}(4+2)=-3u ,
\end{equation}
and hence
\begin{equation}
v\,n^2p^{1/2}=K_{\rm eff},\qquad K_{\rm eff}=K_{\rm red}\,e^{3\kappa l_B}.
\end{equation}
Screening lowers the free energy of the charged products, so $K_{\rm eff}>K_{\rm red}$.

\subsection*{4. Closed solution}

Let $n_0$ be the electron density for $\gamma_i=1$:
\begin{equation}
n_0=(2K_{\rm red})^{1/3}p^{-1/6}.
\end{equation}
With $v=n/2$ the corrected law becomes $n^3=n_0^3e^{3u}$, that is
\begin{equation}
n=n_0e^{u}.
\end{equation}
Since $u^2=12\pi l_B^3n$, define $u_0=(12\pi l_B^3n_0)^{1/2}$. Then
\begin{equation}
u\,e^{-u/2}=u_0 .
\end{equation}
Multiply by $-\tfrac12$ and apply the Lambert function, defined by $We^W=x$:
\begin{equation}
u=-2\,W_0\!\left(-\frac{u_0}{2}\right),\qquad 0<u_0<\frac{2}{\mathrm{e}} .
\end{equation}
The bound is the maximum of $ue^{-u/2}$, reached at $u=2$. The principal branch $W_0$ gives the root with $u<2$, which tends to zero with $n_0$.

\subsection*{5. The same root as a free-energy minimum}

The excess free-energy density $-kT\kappa^3/(12\pi)$ vanishes at zero density, and its derivative with respect to $c_i$ is $kT\ln\gamma_i$. At fixed $T$ and $p$, and with $y=n/n_0$, the free-energy density of reduction divided by $kT$ is
\begin{equation}
g(y)=\frac{3n_0}{2}\left[y(\ln y-1)-\frac23\,u_0\,y^{3/2}\right].
\end{equation}
Its first derivative vanishes when $\ln y=u_0\sqrt y=u$, which is the mass-action law of Section 4. The second derivative is
\begin{equation}
g''(y)=\frac{3n_0}{2y}\left(1-\frac u2\right).
\end{equation}
The root with $u<2$ is therefore a local minimum. The factor $1-u/2$ measures the stiffness of $n$ against a change of oxygen pressure, and it reappears in the exponent below.

\subsection*{6. Pressure exponent}

Define $s=d\ln n/d\ln p$ at fixed $T$. Take the logarithm of $n=n_0e^u$ and differentiate. Because $u\propto n^{1/2}$, $du/d\ln p=us/2$, and
\begin{equation}
s=-\frac16+\frac{us}{2}
\quad\Rightarrow\quad
s=-\frac{1}{6\,(1-\kappa l_B/2)} .
\end{equation}
To first order in $u$ this is $-\tfrac16-\tfrac{u}{12}$. The magnitude exceeds $1/6$ because a lower pressure raises $n$, a higher $n$ strengthens the screening, and stronger screening raises $n$ further.

The formula diverges at $u=2$. There $4u/\mathrm{e}=8/\mathrm{e}>1$, so the divergence lies outside the premise of linearization and predicts no instability of the crystal.

Between two pressures $p_a$ and $p_b$ the mean exponent follows from $n=n_0e^u$:
\begin{equation}
\bar s=\frac{\ln(n_b/n_a)}{\ln(p_b/p_a)}=-\frac16+\frac{u_b-u_a}{\ln(p_b/p_a)} .
\end{equation}

\subsection*{7. Numbers}

Take $T=1000$ K. The compiled static dielectric constant of rutile TiO$_2$ parallel to $c$ is $170$ (Crystal data cards). The model assumes that this value applies in all directions and at the chosen temperature. Then
\begin{equation}
l_B=0.0983\ \mathrm{nm}.
\end{equation}
The equilibrium constant is fixed by an assumed ideal density $n_0=0.01\ \mathrm{nm^{-3}}$ at a reference pressure $p_r$. At other pressures $n_0$ scales as $(p/p_r)^{-1/6}$. The closed solution gives the following values, with densities in nm$^{-3}$.

\begin{center}
\begin{tabular}{rrrrrr}
\hline
$\log_{10}(p/p_r)$ & $n_0$ & $u$ & $K_{\rm eff}/K_{\rm red}$ & $n$ & $s$ \\
\hline
$0$ & $0.0100$ & $0.0191$ & $1.059$ & $0.0102$ & $-0.1683$ \\
$-3$ & $0.0316$ & $0.0342$ & $1.108$ & $0.0327$ & $-0.1696$ \\
$-6$ & $0.1000$ & $0.0617$ & $1.203$ & $0.1064$ & $-0.1720$ \\
\hline
\end{tabular}
\end{center}

In the last row $4u/\mathrm{e}=0.091$, the largest value in the table. The mean exponent between the first and last rows is $\bar s=-0.1698$, which lies between the two local exponents.

A direct check of the last row solves $\ln y=u_0\sqrt y$ numerically at the pressures $pe^{\pm\delta}$, with $\delta=0.1$. The centred difference of $\ln n$ gives $s=-0.17197$. The formula of Section 6 gives $s=-0.17197$.

\subsection*{8. Comparison with the general statement}

Let a defect reaction create charged species $i$ with coefficients $\nu_i$, where $\sum_i\nu_iz_i=0$. Let its mass-action law be
\begin{equation}
\sum_i\nu_i\ln(\gamma_ic_i)=\ln K+m\ln p .
\end{equation}
Insert $\ln\gamma_i=-z_i^2u/2$:
\begin{equation}
K_{\rm eff}=K\exp\!\left(\frac{S u}{2}\right),\qquad S=\sum_i\nu_iz_i^2 .
\end{equation}
This step holds whichever species set $\kappa$. If the reaction products are the only charged species and their densities arise from this reaction alone, then $c_i=\nu_i\xi$ and $u\propto\xi^{1/2}$. With $N=\sum_i\nu_i$, differentiation gives
\begin{equation}
\frac{d\ln\xi}{d\ln p}=\frac{m}{N-Su/4}.
\end{equation}
For oxygen loss with doubly charged vacancies, $N=3$, $S=6$ and $m=-\tfrac12$. The general expressions then reduce to $e^{3u}$ and $-1/[6(1-u/2)]$, the two results of the one-unknown model.

The two corrections have different origins. The factor in $K_{\rm eff}$ needs a nonzero $\kappa$. The change of exponent needs a $\kappa$ that varies with $p$. If other charges hold $\kappa$ constant while $c_i=\nu_i\xi$ still holds, then $du=0$ and the exponent is $m/N$, here $-1/6$, although $K_{\rm eff}$ still differs from $K_{\rm red}$.

\subsection*{9. Exercises with solutions}

\textbf{1. From density to equilibrium constant.} In the model of Section 7 the electron density is $n=0.05\ \mathrm{nm^{-3}}$ at a known pressure. By what factor does the ideal law misjudge $K_{\rm red}$, and what is the local exponent?

\emph{Solution.} The density is given, so $u=(12\pi l_B^3n)^{1/2}=0.0423$ follows without the Lambert function. The corrected constant is
\begin{equation}
K_{\rm red}=\tfrac12\,n^3p^{1/2}e^{-3u}.
\end{equation}
The ideal law omits the exponential and overestimates $K_{\rm red}$ by the factor $e^{3u}=1.135$. The local exponent is $s=-0.1703$.

\textbf{2. Singly charged vacancies.} Replace the products by $\mathrm{V_O^{\bullet}}+\mathrm{e}'+\tfrac12\mathrm{O_2}$, with $n=[\mathrm{V_O^{\bullet}}]$. Find both corrections at the density of Exercise 1.

\emph{Solution.} Now $N=2$, $S=2$, $m=-\tfrac12$ and $\kappa^2=8\pi l_Bn$. Therefore
\begin{equation}
K_{\rm eff}=K\,e^{u},\qquad s=-\frac{1}{4(1-u/4)} .
\end{equation}
The coupling is $u=(8\pi l_B^3n)^{1/2}=0.0345$, which gives $K_{\rm eff}/K=1.035$ and $s=-0.2522$. At equal $n$ the correction to $\ln K$ is smaller than for doubly charged vacancies, since both $S$ and $\kappa$ are smaller.